# Delta-Lattice-Parameter Model of GaAs-InAs Mixing and Epitaxial Stability: test program

```python
"""Delta-lattice-parameter (DLP) model for the unstrained alloy Ga(1-x)In(x)As.

Result under test: with enthalpy H = -K a^(-5/2) per formula unit and a linear
lattice parameter a(x), the interaction parameter is
    Omega = (35/8) K (a_InAs - a_GaAs)^2 / a_mean^(9/2)
and the regular-solution critical temperature is Tc = Omega / (2 kB).
x: indium fraction; K: empirical model constant; energies in eV per cation;
lengths in angstrom; temperatures in kelvin. Elastic constants, expansion
coefficients and growth temperature are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import ConvexHull

kB = const.k / const.e
eV_per_cal_mol = const.calorie / (const.N_A * const.e)
eV_per_GPa_A3 = 1e9 * 1e-30 / const.e

K_cal = 1.15e7                      # cal/mol angstrom^2.5
K = K_cal * eV_per_cal_mol          # eV angstrom^2.5
a_GaAs, a_InAs, a_InP = 5.6533, 6.0583, 5.8687
T_growth, T_example, T_room = 770.0, 600.0, 300.0
C_GaAs = np.array([119.0, 54.0])    # C11, C12 in GPa
C_InAs = np.array([83.0, 45.0])
expansion_GaAs, expansion_InAs = 6.0e-6, 4.5e-6   # 1/K

da = a_InAs - a_GaAs
a_mean = (a_InAs + a_GaAs) / 2


def omega_formula(a1, a2):
    return 35 / 8 * K * (a2 - a1)**2 / ((a1 + a2) / 2)**4.5


def mixing_enthalpy(x, a1=a_GaAs, a2=a_InAs):
    a = (1 - x) * a1 + x * a2
    return K * ((1 - x) * a1**-2.5 + x * a2**-2.5 - a**-2.5)


Omega = omega_formula(a_GaAs, a_InAs)
Tc = Omega / (2 * kB)


def regular_enthalpy(x):
    return Omega * x * (1 - x)


def entropy_sum(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x)


def curvature(function, x, h=1e-3):
    return (function(x + h) - 2 * function(x) + function(x - h)) / h**2


# Expansion coefficient from the definition, by symbolic series.
d, m = sp.symbols("d m", positive=True)
p = sp.Rational(-5, 2)
mid = 4 * (((m - d / 2)**p + (m + d / 2)**p) / 2 - m**p)
coefficient = sp.simplify(sp.diff(mid, d, 2).subs(d, 0) / 2 * m**sp.Rational(9, 2))
assert coefficient == sp.Rational(35, 8)

# Truncation error is small and falls fourfold when the mismatch is halved.
Omega_full = 4 * mixing_enthalpy(0.5)
error_full = Omega_full / Omega - 1
a1, a2 = a_mean - da / 4, a_mean + da / 4
error_half = 4 * mixing_enthalpy(0.5, a1, a2) / omega_formula(a1, a2) - 1
assert 0 < error_full < 0.005
assert abs(error_full / error_half - 4) < 0.05

# Critical temperature from the onset of a non-convex free energy.
x_grid = np.linspace(0.01, 0.99, 981)


def onset_temperature(enthalpy):
    def lowest(T):
        return np.min(curvature(
            lambda x: enthalpy(x) + kB * T * entropy_sum(x), x_grid))
    return brentq(lowest, 300, 1200)


assert abs(onset_temperature(regular_enthalpy) - Tc) < 0.01
x_fine = np.linspace(0.01, 0.99, 98001)
a_fine = a_GaAs + x_fine * da
spinodal_full = 35 / 4 * K * da**2 * x_fine * (1 - x_fine) / a_fine**4.5 / kB
Tc_full = spinodal_full.max()
x_full = x_fine[spinodal_full.argmax()]
assert abs(onset_temperature(mixing_enthalpy) - Tc_full) < 0.05
assert x_full < 0.5 and Tc_full > Tc

# The two values named in the exercise.
Omega_kcal = Omega / eV_per_cal_mol / 1000
assert abs(Omega_kcal - 2.9) < 0.05 and abs(Tc - 730) < 5


# Spinodal and binodal below Tc.
def free_energy(x, T):
    return regular_enthalpy(x) + kB * T * entropy_sum(x)


x_spin = (1 - np.sqrt(1 - T_example / Tc)) / 2
x_spin_numeric = brentq(
    lambda x: curvature(lambda u: free_energy(u, T_example), x), 0.05, 0.49)
assert abs(x_spin - x_spin_numeric) < 1e-4
x_bin = brentq(lambda x: np.log(x / (1 - x))
               - Omega / (kB * T_example) * (2 * x - 1), 1e-6, x_spin)
x_hull = np.linspace(1e-4, 1 - 1e-4, 4001)
hull = ConvexHull(np.column_stack([x_hull, free_energy(x_hull, T_example)]))
vertices = np.sort(x_hull[hull.vertices])
gap = np.argmax(np.diff(vertices))
assert abs(vertices[gap] - x_bin) < 1e-3
assert abs(vertices[gap + 1] - (1 - x_bin)) < 1e-3

# Composition matched to InP, and its unstrained binodal temperature.
x_InP = (a_InP - a_GaAs) / da
T_bin_InP = Omega * (2 * x_InP - 1) / (kB * np.log(x_InP / (1 - x_InP)))
lowest_G = minimize_scalar(lambda x: free_energy(x, T_bin_InP),
                           bounds=(0.505, 0.9), method="bounded",
                           options={"xatol": 1e-9})
assert abs(lowest_G.x - x_InP) < 1e-4

# Short-range order: pair approximation with z cation neighbours.
z = 12


def pair_free_energy(x, T):
    def slope(y):
        return Omega + kB * T * z / 2 * (
            2 * np.log(y) - np.log(x - y) - np.log(1 - x - y))
    y = brentq(slope, 1e-9, min(x, 1 - x) - 1e-9)
    pairs = ((x - y) * np.log(x - y) + (1 - x - y) * np.log(1 - x - y)
             + 2 * y * np.log(y))
    return Omega * y + kB * T * (z / 2 * pairs - (z - 1) * entropy_sum(x))


pair_factor = 2 / (z * np.log(z / (z - 2)))
Tc_pair = pair_factor * Tc
Tc_pair_numeric = brentq(
    lambda T: curvature(lambda x: pair_free_energy(x, T), 0.5, 2e-3),
    0.7 * Tc, 1.1 * Tc)
assert abs(Tc_pair - Tc_pair_numeric) < 0.1

# Thermal expansion of both lattice parameters from room temperature to Tc.
Tc_hot = omega_formula(a_GaAs * (1 + expansion_GaAs * (Tc - T_room)),
                       a_InAs * (1 + expansion_InAs * (Tc - T_room))) / (2 * kB)


# Coherent (001) layer: in-plane strain fixed, normal strain free.
def biaxial_modulus(C11, C12):
    return C11 + C12 - 2 * C12**2 / C11


def relaxed_energy_density(strain, C11, C12):
    def density(normal):
        return (C11 * (2 * strain**2 + normal**2) / 2
                + C12 * (strain**2 + 2 * strain * normal))
    return minimize_scalar(density).fun


C_mean = (C_GaAs + C_InAs) / 2
M_mean = biaxial_modulus(*C_mean)
assert abs(relaxed_energy_density(0.02, *C_mean) / (M_mean * 0.02**2) - 1) < 1e-6
volume = a_mean**3 / 4
eta = da / a_mean
strain_term = volume * M_mean * eta**2 * eV_per_GPa_A3
Omega_eff = Omega - strain_term

# Energy of a layer split into compositions 1/2 +- delta, held coherent.
delta = 0.05
split_cost = -mixing_enthalpy(0.5)
for shift in (-delta, delta):
    elastic = volume * eV_per_GPa_A3 * relaxed_energy_density(eta * shift, *C_mean)
    split_cost += (mixing_enthalpy(0.5 + shift) + elastic) / 2
assert abs(split_cost / (-Omega_eff * delta**2) - 1) < 0.01
assert Omega_eff < 0


# Layer held to InP, with composition-dependent elastic constants and volume.
def held_layer_energy(x):
    a = a_GaAs + x * da
    C11 = (1 - x) * C_GaAs[0] + x * C_InAs[0]
    C12 = (1 - x) * C_GaAs[1] + x * C_InAs[1]
    strain = a_InP / a - 1
    return (mixing_enthalpy(x) + a**3 / 4 * eV_per_GPa_A3
            * biaxial_modulus(C11, C12) * strain**2)


T_held = -curvature(held_layer_energy, x_grid) * x_grid * (1 - x_grid) / kB
T_held_max = max(0.0, T_held.max())
x_held_max = x_grid[T_held.argmax()]
assert T_held_max < T_room

print(f"Model constant K (input): {K_cal:.3e} cal/mol A^2.5")
print(f"Model constant K: {K:.2f} eV A^2.5")
print(f"Lattice parameter GaAs (input): {a_GaAs:.4f} A")
print(f"Lattice parameter InAs (input): {a_InAs:.4f} A")
print(f"Lattice parameter InP (input): {a_InP:.4f} A")
print(f"Mismatch InAs - GaAs: {da:.4f} A")
print(f"Mean lattice parameter: {a_mean:.4f} A")
print(f"Mean lattice parameter to power 9/2: {a_mean**4.5:.1f} A^4.5")
print(f"Model atomization energy GaAs: {K / a_GaAs**2.5:.3f} eV")
print(f"Model atomization energy InAs: {K / a_InAs**2.5:.3f} eV")
print(f"Omega: {Omega:.5f} eV per cation")
print(f"Omega: {Omega_kcal:.3f} kcal/mol")
print(f"Omega from full enthalpy at x=1/2: {Omega_full:.5f} eV")
print(f"Relative excess of full over leading order: {100*error_full:.3f} %")
print(f"Excess with half the mismatch: {100*error_half:.3f} %")
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Critical temperature Tc: {Tc:.1f} K")
print(f"Tc from full DLP enthalpy: {Tc_full:.1f} K")
print(f"Indium fraction at that critical point: {x_full:.3f}")
print(f"Example temperature (input): {T_example:.0f} K")
print(f"Spinodal indium fractions: {x_spin:.3f} and {1-x_spin:.3f}")
print(f"Binodal indium fractions: {x_bin:.3f} and {1-x_bin:.3f}")
print(f"Indium fraction matched to InP: {x_InP:.3f}")
print(f"Unstrained binodal temperature there: {T_bin_InP:.1f} K")
print(f"Growth temperature (rough input): {T_growth:.0f} K")
print(f"Mixing enthalpy at InP match: {regular_enthalpy(x_InP):.4f} eV")
print(f"Entropy term T*S at growth: {-kB*T_growth*entropy_sum(x_InP):.4f} eV")
print(f"Mixing free energy at growth: {free_energy(x_InP, T_growth):.4f} eV")
print(f"Change of Tc for 10% change of K: {0.1*Tc:.1f} K")
print(f"Expansion GaAs (rough input): {expansion_GaAs:.1e} 1/K")
print(f"Expansion InAs (rough input): {expansion_InAs:.1e} 1/K")
print(f"Tc with thermally expanded lattices: {Tc_hot:.1f} K")
print(f"Pair-approximation factor, z={z}: {pair_factor:.4f}")
print(f"Tc in pair approximation: {Tc_pair:.1f} K")
print(f"C11, C12 GaAs (rough input): {C_GaAs[0]:.0f}, {C_GaAs[1]:.0f} GPa")
print(f"C11, C12 InAs (rough input): {C_InAs[0]:.0f}, {C_InAs[1]:.0f} GPa")
print(f"Biaxial modulus M at x=1/2: {M_mean:.1f} GPa")
print(f"Volume per cation at x=1/2: {volume:.2f} A^3")
print(f"Relative mismatch eta: {eta:.5f}")
print(f"Coherency term v*M*eta^2: {strain_term:.4f} eV")
print(f"Effective Omega of coherent layer: {Omega_eff:.4f} eV")
print(f"Coherency term / Omega: {strain_term/Omega:.3f}")
print(f"Highest spinodal temperature held to InP: {T_held_max:.0f} K")
print(f"Indium fraction where it occurs: {x_held_max:.2f}")
print("all tests passed")
```

Output:

```
Model constant K (input): 1.150e+07 cal/mol A^2.5
Model constant K: 498.69 eV A^2.5
Lattice parameter GaAs (input): 5.6533 A
Lattice parameter InAs (input): 6.0583 A
Lattice parameter InP (input): 5.8687 A
Mismatch InAs - GaAs: 0.4050 A
Mean lattice parameter: 5.8558 A
Mean lattice parameter to power 9/2: 2845.4 A^4.5
Model atomization energy GaAs: 6.563 eV
Model atomization energy InAs: 5.520 eV
Omega: 0.12577 eV per cation
Omega: 2.900 kcal/mol
Omega from full enthalpy at x=1/2: 0.12608 eV
Relative excess of full over leading order: 0.247 %
Excess with half the mismatch: 0.062 %
Boltzmann constant: 8.617333e-05 eV/K
Critical temperature Tc: 729.8 K
Tc from full DLP enthalpy: 734.2 K
Indium fraction at that critical point: 0.461
Example temperature (input): 600 K
Spinodal indium fractions: 0.289 and 0.711
Binodal indium fractions: 0.162 and 0.838
Indium fraction matched to InP: 0.532
Unstrained binodal temperature there: 728.8 K
Growth temperature (rough input): 770 K
Mixing enthalpy at InP match: 0.0313 eV
Entropy term T*S at growth: 0.0459 eV
Mixing free energy at growth: -0.0145 eV
Change of Tc for 10% change of K: 73.0 K
Expansion GaAs (rough input): 6.0e-06 1/K
Expansion InAs (rough input): 4.5e-06 1/K
Tc with thermally expanded lattices: 712.3 K
Pair-approximation factor, z=12: 0.9141
Tc in pair approximation: 667.1 K
C11, C12 GaAs (rough input): 119, 54 GPa
C11, C12 InAs (rough input): 83, 45 GPa
Biaxial modulus M at x=1/2: 102.0 GPa
Volume per cation at x=1/2: 50.20 A^3
Relative mismatch eta: 0.06916
Coherency term v*M*eta^2: 0.1528 eV
Effective Omega of coherent layer: -0.0271 eV
Coherency term / Omega: 1.215
Highest spinodal temperature held to InP: 63 K
Indium fraction where it occurs: 0.88
all tests passed
```
